# Cycle-averaged populations and growth from a periodic deposition map: a program that tests the result

```python
# RESULT UNDER TEST
# M is column-stochastic: M[i,j] = probability of going from state j to state i
# in one deposition cycle. If M has one stationary probability vector pi, then
# I-M with ANY one row replaced by ones is invertible and yields pi, the
# long-run cycle average, even when M has eigenvalue -1 and populations oscillate.
# g[j] = mean thickness (nm) added in a cycle begun in state j; G = g.pi.
# Surface states: reactive, ligand-blocked, inert. Each occurs before an Al
# cycle (indices 0,1,2) or before an Hf cycle (indices 3,4,5).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import block_diag

rng = np.random.default_rng(12345)
temperature = 523.0                       # K
names = ("Al", "Hf")
pressure = np.array([0.10, 0.02])         # Torr, precursor partial pressure
dose_time = np.array([0.05, 0.40])        # s
sticking = np.array([1e-3, 1e-3])         # initial reaction probability per hit
precursor_mass = np.array([72.09, 354.79])  # g/mol
uptake = np.array([4.0, 2.5])             # metal atoms/nm2 on reacted area
density = np.array([3.0, 9.3])            # g/cm3, oxide film
mass_per_metal = np.array([101.96 / 2, 210.49])  # g/mol of metal atoms
water_removal = np.array([0.90, 0.80])    # ligand removal probability
activation = np.array([0.30, 0.10])       # inert -> reactive, per cycle
start = np.array([0.2, 0.0, 0.8, 0.0, 0.0, 0.0])

mass_kg = precursor_mass * 1e-3 / const.N_A
flux = pressure * const.torr / np.sqrt(
    2 * np.pi * mass_kg * const.k * temperature) * 1e-18   # hits/nm2/s


def surface_step(a, w, q):
    return np.array([[1 - a + a * w, w, q],
                     [a * (1 - w), 1 - w, 0.0],
                     [0.0, 0.0, 1 - q]])


def build(site_uptake, film_density):
    a = 1 - np.exp(-sticking * flux * dose_time / site_uptake)
    metal_per_nm3 = film_density / mass_per_metal * const.N_A * 1e-21
    full_layer = site_uptake / metal_per_nm3
    steps = [surface_step(a[r], water_removal[r], activation[r])
             for r in range(2)]
    zero = np.zeros((3, 3))
    matrix = np.block([[zero, steps[1]], [steps[0], zero]])
    growth = np.array([a[0] * full_layer[0], 0, 0,
                       a[1] * full_layer[1], 0, 0])
    return matrix, growth, steps, a, full_layer


def replaced_system(matrix, k):
    system = np.eye(len(matrix)) - matrix
    system[k] = 1.0
    return system


def stationary(matrix, k=0):
    return np.linalg.solve(replaced_system(matrix, k), np.eye(len(matrix))[k])


def orbit(matrix, p0, cycles):
    history = [p0]
    for _ in range(cycles):
        history.append(matrix @ history[-1])
    return np.array(history)


M, g, steps, adsorb, layer = build(uptake, density)
pi = stationary(M)
A = replaced_system(M, 0)
G = g @ pi

# Langmuir uptake probability against numerical integration of its rate law.
for r in range(2):
    rate = sticking[r] * flux[r] / uptake[r]
    sol = solve_ivp(lambda t, x: rate * (1 - x), (0, dose_time[r]), [0.0],
                    rtol=1e-10, atol=1e-12)
    assert abs(sol.y[0, -1] - adsorb[r]) < 1e-8

# Every replaced row gives the same state; determinant against the spectrum.
eigenvalues = np.linalg.eigvals(M)
others = np.delete(eigenvalues, np.argmin(abs(eigenvalues - 1)))
det_spectrum = np.prod(1 - others)
assert np.min(abs(eigenvalues + 1)) < 1e-12
for k in range(6):
    assert np.allclose(stationary(M, k), pi, atol=1e-13)
    assert abs(np.linalg.det(replaced_system(M, k)) - det_spectrum) < 1e-11
assert np.allclose(M.sum(axis=0), 1) and pi.min() > -1e-14

# Independent road: eigenvector of the two-cycle map for the surface alone.
vals, vecs = np.linalg.eig(steps[1] @ steps[0])
before_al = np.real(vecs[:, np.argmin(abs(vals - 1))])
before_al /= before_al.sum()
pi_pair = np.concatenate([before_al, steps[0] @ before_al]) / 2
assert np.allclose(pi, pi_pair, atol=1e-12)

# Persistent alternation, its limit, and a special start that does converge.
history = orbit(M, start, 2001)
sign = np.array([1, 1, 1, -1, -1, -1])
assert np.allclose(M @ (sign * pi), -sign * pi, atol=1e-13)
assert np.allclose(history[2000], pi + sign * pi, atol=1e-11)
assert np.allclose(history[2001], pi - sign * pi, atol=1e-11)
last_change = abs(history[2001] - history[2000]).sum()
assert abs(last_change - 2) < 1e-11
assert np.allclose((history[2000] + history[2001]) / 2, pi, atol=1e-11)
balanced_start = np.array([0.5, 0, 0, 0, 0, 0.5])
assert np.allclose(orbit(M, balanced_start, 400)[-1], pi, atol=1e-11)

# Finite averages and thickness from explicit sums against the linear solves.
y = np.linalg.solve(A.T, g)
value = y.copy()
value[0] = 0.0
assert abs(y[0] - G) < 1e-14
bound_factor = 2 * np.linalg.norm(np.linalg.inv(A), 1)
average_rows = []
for N in (10, 11, 100, 101, 1000):
    mean = history[:N].mean(axis=0)
    residual = start - history[N]
    residual[0] = 0.0
    assert np.allclose(mean - pi, np.linalg.solve(A, residual) / N, atol=1e-12)
    error = abs(mean - pi).sum()
    assert error <= bound_factor / N
    thickness = (history[:N] @ g).sum()
    assert abs(thickness - N * G - value @ (start - history[N])) < 1e-10
    average_rows.append((N, error, bound_factor / N, thickness, thickness / N))

# Random maps of period 2, 3 and 4, each with an added transient state.
for period in (2, 3, 4):
    for _ in range(20):
        sizes = rng.integers(1, 4, period)
        edges = np.concatenate([[0], np.cumsum(sizes)])
        n = edges[-1] + 1
        R = np.zeros((n, n))
        for c in range(period):
            d = (c + 1) % period
            R[edges[d]:edges[d + 1], edges[c]:edges[c + 1]] = rng.dirichlet(
                np.full(sizes[d], 3.0), sizes[c]).T
        R[:, -1] = rng.dirichlet(np.full(n, 3.0))
        p0 = np.eye(n)[0]
        late = np.linalg.matrix_power(R, 4000) @ p0
        period_mean = orbit(R, late, period - 1).mean(axis=0)
        for k in range(n):
            assert np.allclose(stationary(R, k), period_mean, atol=1e-9)
        if period > 2 and sizes.min() >= 1:
            two_mean = (late + R @ late) / 2
            assert abs(two_mean - period_mean).sum() > 0.1

# Two closed areas violate uniqueness: every replaced system is singular.
two_areas = block_diag(M, M)
for k in range(12):
    singular = np.linalg.svd(replaced_system(two_areas, k), compute_uv=False)
    assert singular[-1] < 1e-12

# Pulse-by-pulse simulation, without use of the cycle matrix.
zones, mc_cycles = 40000, 60
state = np.where(rng.random(zones) < start[0], 0, 2)
grown = np.zeros(zones)
for cycle in range(mc_cycles):
    r = cycle % 2
    inert = state == 2
    reacted = (state == 0) & (rng.random(zones) < adsorb[r])
    grown[reacted] += layer[r]
    state[reacted] = 1
    freed = (state == 1) & (rng.random(zones) < water_removal[r])
    state[freed] = 0
    state[inert & (rng.random(zones) < activation[r])] = 0
mc_mean = grown.mean()
mc_error = grown.std(ddof=1) / np.sqrt(zones)
mc_theory = mc_cycles * G + value @ (start - history[mc_cycles])
assert abs(mc_mean - mc_theory) < 5 * mc_error


# Size of neglected effects, each as a separate scenario.
def growth_per_cycle(site_uptake, film_density):
    matrix, growth = build(site_uptake, film_density)[:2]
    return growth @ stationary(matrix)


def shielded_growth(strength):
    q = start[:3].copy()
    gains = []
    for cycle in range(600):
        r = cycle % 2
        a = adsorb[r] * (1 - strength * q[1])
        gains.append(a * layer[r] * q[0])
        q = surface_step(a, water_removal[r], activation[r]) @ q
    return np.mean(gains[-2:])


assert abs(shielded_growth(0.0) - G) < 1e-12
atom_thickness = layer / uptake            # nm per (metal atom/nm2)
decomposition_probability = 1e-5          # per Hf-precursor hit
extra_cvd = (decomposition_probability * flux[1] * dose_time[1]
             * atom_thickness[1] / 2)
gap, purge_time, purge_constant = 0.01, 5.0, 0.5    # m, s, s
gas_column = pressure * const.torr * gap / (const.k * temperature) * 1e-18
purge_extra = (gas_column * np.exp(-purge_time / purge_constant)
               * atom_thickness).mean()
effects = [
    ("Hf uptake 20% lower on all reactive area",
     growth_per_cycle(uptake * np.array([1, 0.8]), density) - G),
    ("both film densities 10% lower",
     growth_per_cycle(uptake, 0.9 * density) - G),
    ("hotter wafer, both uptakes 10% lower",
     growth_per_cycle(0.9 * uptake, density) - G),
    ("blocked area shields equal neighbour area", shielded_growth(1.0) - G),
    ("Hf precursor decomposition during the dose only, 1e-5 per hit", extra_cvd),
    ("gas left at purge end, all deposited (dosing during purge not counted)", purge_extra)]

print(f"temperature {temperature:.0f} K; start: reactive {start[0]:.1f}, "
      f"inert {start[2]:.1f}")
for r in range(2):
    print(f"{names[r]} dose: {pressure[r]:.2f} Torr, {dose_time[r]:.2f} s, "
          f"sticking {sticking[r]:.0e}, flux {flux[r]:.4e} /nm2/s")
    print(f"{names[r]} film: uptake {uptake[r]:.1f} /nm2, density "
          f"{density[r]:.1f} g/cm3, full layer {layer[r]:.5f} nm")
    print(f"{names[r]} probabilities: adsorb {adsorb[r]:.5f}, water "
          f"{water_removal[r]:.2f}, activate {activation[r]:.2f}")
    for i, label in enumerate(("reactive", "blocked", "inert")):
        print(f"  {names[r]} cycle matrix, row to {label}: "
              + " ".join(f"{x:.5f}" for x in steps[r][i]))
print("growth if reactive: Al cycle %.5f nm, Hf cycle %.5f nm" % (g[0], g[3]))
print("eigenvalues:", " ".join(f"{x:.5f}" for x in np.sort(eigenvalues.real)))
print(f"largest imaginary part of eigenvalues: {abs(eigenvalues.imag).max():.1e}")
print(f"determinant of replaced system: {np.linalg.det(A):.6f}")
print("cycle-averaged populations (reactive, blocked, inert):")
print("  before Al:", " ".join(f"{abs(x):.6f}" for x in pi[:3]))
print("  before Hf:", " ".join(f"{abs(x):.6f}" for x in pi[3:]))
print("late surface before Al:", " ".join(f"{abs(2*x):.6f}" for x in pi[:3]))
print("late surface before Hf:", " ".join(f"{abs(2*x):.6f}" for x in pi[3:]))
print(f"1-norm change between cycles 2000 and 2001: {last_change:.6f}")
print(f"growth per cycle G: {G:.6f} nm = {10*G:.5f} angstrom")
print(f"late growth: Al cycle {history[2000] @ g:.6f} nm, "
      f"Hf cycle {history[2001] @ g:.6f} nm")
print(f"growth per Al+Hf pair: {2*G:.6f} nm")
print("relative values v (nm), states 0 to 5:",
      " ".join(f"{x:.5f}" for x in value))
for N, error, bound, thickness, mean_growth in average_rows:
    print(f"N={N}: population error {error:.6f}, bound {bound:.4f}, "
          f"thickness {thickness:.5f} nm, mean {mean_growth:.6f} nm/cycle")
offset_even = value @ (start - history[2000])
offset_odd = value @ (start - history[2001])
print(f"late thickness offset h-NG: even N {offset_even:.5f} nm, "
      f"odd N {offset_odd:.5f} nm")
print(f"even-N offset in cycles: {offset_even/G:.3f}")
print(f"Monte Carlo, {zones} zones, {mc_cycles} cycles: {mc_mean:.5f} "
      f"+/- {mc_error:.5f} nm; formula {mc_theory:.5f} nm")
print(f"purge: gap {100*gap:.0f} cm, time {purge_time:.0f} s, "
      f"decay constant {purge_constant:.1f} s")
print("neglected effects, change of G:")
for label, change in effects:
    print(f"  {label}: {change:+.3e} nm ({100*change/G:+.3f} %)")
print("done: every assertion held")
```

It prints:

```
temperature 523 K; start: reactive 0.2, inert 0.8
Al dose: 0.10 Torr, 0.05 s, sticking 1e-03, flux 1.8091e+05 /nm2/s
Al film: uptake 4.0 /nm2, density 3.0 g/cm3, full layer 0.11287 nm
Al probabilities: adsorb 0.89579, water 0.90, activate 0.30
  Al cycle matrix, row to reactive: 0.91042 0.90000 0.30000
  Al cycle matrix, row to blocked: 0.08958 0.10000 0.00000
  Al cycle matrix, row to inert: 0.00000 0.00000 0.70000
Hf dose: 0.02 Torr, 0.40 s, sticking 1e-03, flux 1.6309e+04 /nm2/s
Hf film: uptake 2.5 /nm2, density 9.3 g/cm3, full layer 0.09396 nm
Hf probabilities: adsorb 0.92643, water 0.80, activate 0.10
  Hf cycle matrix, row to reactive: 0.81471 0.80000 0.10000
  Hf cycle matrix, row to blocked: 0.18529 0.20000 0.00000
  Hf cycle matrix, row to inert: 0.00000 0.00000 0.90000
growth if reactive: Al cycle 0.10111 nm, Hf cycle 0.08705 nm
eigenvalues: -1.00000 -0.79373 -0.01238 0.01238 0.79373 1.00000
largest imaginary part of eigenvalues: 0.0e+00
determinant of replaced system: 0.739887
cycle-averaged populations (reactive, blocked, inert):
  before Al: 0.406684 0.093316 0.000000
  before Hf: 0.454238 0.045762 0.000000
late surface before Al: 0.813367 0.186633 0.000000
late surface before Hf: 0.908476 0.091524 0.000000
1-norm change between cycles 2000 and 2001: 2.000000
growth per cycle G: 0.080660 nm = 0.80660 angstrom
late growth: Al cycle 0.082240 nm, Hf cycle 0.079079 nm
growth per Al+Hf pair: 0.161319 nm
relative values v (nm), states 0 to 5: 0.00000 -0.10203 -0.38075 -0.01252 -0.10107 -0.42333
N=10: population error 0.662178, bound 2.0541, thickness 0.54958 nm, mean 0.054958 nm/cycle
N=11: population error 0.616415, bound 1.8673, thickness 0.62547 nm, mean 0.056861 nm/cycle
N=100: population error 0.073514, bound 0.2054, thickness 7.78040 nm, mean 0.077804 nm/cycle
N=101: population error 0.072786, bound 0.2034, thickness 7.86264 nm, mean 0.077848 nm/cycle
N=1000: population error 0.007351, bound 0.0205, thickness 80.37397 nm, mean 0.080374 nm/cycle
late thickness offset h-NG: even N -0.28556 nm, odd N -0.28398 nm
even-N offset in cycles: -3.540
Monte Carlo, 40000 zones, 60 cycles: 4.55232 +/- 0.00230 nm; formula 4.55402 nm
purge: gap 1 cm, time 5 s, decay constant 0.5 s
neglected effects, change of G:
  Hf uptake 20% lower on all reactive area: -7.031e-03 nm (-8.716 %)
  both film densities 10% lower: +8.962e-03 nm (+11.111 %)
  hotter wafer, both uptakes 10% lower: -6.632e-03 nm (-8.223 %)
  blocked area shields equal neighbour area: -9.133e-03 nm (-11.323 %)
  Hf precursor decomposition during the dose only, 1e-5 per hit: +1.226e-03 nm (+1.520 %)
  gas left at purge end, all deposited (dosing during purge not counted): +1.498e-05 nm (+0.019 %)
done: every assertion held
```
